# Logarithmic Recovery from a Flat Spread of Defect Barriers: a program that tests the result

```python
"""
Result under test: independent defects with recovery rate
    k = prefactor * exp(-E / kT)
and barriers E spread evenly over a band of width W recover as
    F(t) = 1 - (kT/W) [E1(t/tau_high) - E1(t/tau_low)],
which well between the edge lifetimes tau_low and tau_high is nearly
    F(t) = (kT/W) [ln(t/tau_low) + gamma].
F is the mean recovered fraction, E1 the exponential integral and
gamma Euler's constant. Energies are in eV, times in s, shifts in mV.
The example is threshold-voltage recovery of a silicon transistor.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import exp1, gamma as gamma_function

EULER = np.euler_gamma
LN10 = np.log(10.0)
K_EV = const.k / const.e

# Round model parameters
temperature = 400.0
prefactor = 1.0e13
e_low, e_high = 0.6, 1.6
shift0 = 50.0
oxide_nm = 2.0
stress_time = 1.0e3

kt = K_EV * temperature
width = e_high - e_low
tau_low = np.exp(e_low / kt) / prefactor
tau_high = np.exp(e_high / kt) / prefactor
plateau = kt / width
band_decades = np.log10(tau_high / tau_low)

NODES, WEIGHTS = np.polynomial.legendre.leggauss(600)


def grid(a, b):
    """Gauss-Legendre points and weights on the interval [a, b]."""
    return 0.5 * (a + b) + 0.5 * (b - a) * NODES, 0.5 * (b - a) * WEIGHTS


def recovered(t, low=e_low, high=e_high, thermal=kt):
    """Mean recovered fraction by direct quadrature over flat barriers."""
    energy, weight = grid(low, high)
    rate = prefactor * np.exp(-energy / thermal)
    return np.sum(weight * -np.expm1(-t * rate)) / (high - low)


def log_slope(function, t, step=1.0e-3):
    """Numerical derivative of a function with respect to ln t."""
    up, down = function(t * np.exp(step)), function(t * np.exp(-step))
    return (up - down) / (2.0 * step)


def log_law(t):
    return plateau * (np.log(t / tau_low) + EULER)


# One defect: width of its step on a logarithmic time axis
def single(u):
    return -np.expm1(-10.0**u)


step_decades = (brentq(lambda u: single(u) - 0.9, -3, 2)
                - brentq(lambda u: single(u) - 0.1, -3, 2))
assert abs(step_decades - np.log10(LN10 / np.log(10 / 9))) < 1e-9

# Moments of the front: x = t/tau has weight exp(-x), E/kT = ln(nu t) - ln x
u, w = grid(-40.0, 5.0)
bell = w * np.exp(u - np.exp(u))
front_mean = -np.sum(bell * u)
front_sd = np.sqrt(np.sum(bell * (u + front_mean)**2))
assert abs(np.sum(bell) - 1.0) < 1e-10
assert abs(front_mean - EULER) < 1e-9
assert abs(front_sd - np.pi / np.sqrt(6.0)) < 1e-9


# Discrete lifetimes, evenly spaced in ln(tau): ripple of the summed bells,
# as half its peak-to-peak range. Randomly placed barriers are far noisier:
# at a mean spacing of kT the slope scatters by 50% of its mean.
def ripple(spacing):
    offsets = np.linspace(0.0, spacing, 2001)
    ladder = spacing * np.arange(-60, 61)
    x = np.exp(np.clip(offsets[:, None] - ladder[None, :], -700, 100))
    total = spacing * np.sum(x * np.exp(-x), axis=1)
    return 0.5 * (total.max() - total.min())


ripple_decade = ripple(LN10)
ripple_kt = ripple(1.0)
for spacing, value in ((LN10, ripple_decade), (1.0, ripple_kt)):
    predicted = 2.0 * abs(gamma_function(1.0 + 2j * np.pi / spacing))
    assert abs(value / predicted - 1.0) < 0.01

# Exact recovery, slope and bounds on the logarithmic law
for t in (0.3 * tau_low, 3 * tau_low, 1e-3, 1.0, 1e5, 0.5 * tau_high):
    exact = 1.0 - plateau * (exp1(t / tau_high) - exp1(t / tau_low))
    assert abs(recovered(t) - exact) < 1e-10
    slope = plateau * (np.exp(-t / tau_high) - np.exp(-t / tau_low))
    assert abs(log_slope(recovered, t) - slope) < 1e-6 * plateau
    deviation = recovered(t) - log_law(t)
    x_low = t / tau_low
    assert deviation >= -plateau * t / tau_high - 1e-11
    assert deviation <= plateau * np.exp(-x_low) / x_low + 1e-11


# Length of the stretch where the slope is within 5 percent of the plateau
def slope_gap(log_t):
    return log_slope(recovered, 10.0**log_t) / plateau - 0.95


log_lo, log_hi = np.log10(tau_low), np.log10(tau_high)
flat_start = brentq(slope_gap, log_lo, log_lo + 2)
flat_end = brentq(slope_gap, log_hi - 3, log_hi)
flat_decades = flat_end - flat_start
edge_loss = np.log10(np.log(20.0) / -np.log(0.95))
assert abs(flat_decades - (band_decades - edge_loss)) < 1e-3

# Counterexample: a band only 2 kT wide never reaches its plateau
narrow_high = e_low + 2.0 * kt
narrow_peak = max(
    log_slope(lambda s: recovered(s, e_low, narrow_high), t) * 2.0
    for t in tau_low * np.logspace(-1, 2, 301))
assert narrow_peak < 0.95


# Counterexample: the same range of rates, but uniform in rate
def recovered_rate(t):
    rate, weight = grid(1.0 / tau_high, 1.0 / tau_low)
    return np.sum(weight * -np.expm1(-rate * t)) / np.sum(weight)


def span(function, left, right):
    ends = [brentq(lambda v: function(10.0**v) - f, left, right)
            for f in (0.1, 0.9)]
    return ends[1] - ends[0]


span_energy = span(recovered, log_lo - 1, log_hi + 1)
span_rate = span(recovered_rate, log_lo - 2, log_lo + 2)
assert abs(span_energy - 0.8 * band_decades) < 0.02
assert span_rate < 2.0
for x in (0.2, 2.0, 10.0):
    assert abs(recovered_rate(x * tau_low) - 1 - np.expm1(-x) / x) < 1e-9


# Gaussian barrier density, cut off at 0 and 2.2 eV; before the cut it has
# the same mean and variance as the band
centre, sigma = 0.5 * (e_low + e_high), width / np.sqrt(12.0)
gauss_e, gauss_w = grid(0.0, 2.0 * centre)
gauss_w = gauss_w * np.exp(-0.5 * ((gauss_e - centre) / sigma)**2)
gauss_w /= gauss_w.sum()


def recovered_gauss(t):
    return np.sum(gauss_w * -np.expm1(-t * prefactor
                                      * np.exp(-gauss_e / kt)))


def front_energy(t):
    return kt * (np.log(prefactor * t) + EULER)


peak = kt / (sigma * np.sqrt(2.0 * np.pi))
t_centre = np.exp(centre / kt - EULER) / prefactor
for t in (1e-3, 1.0, t_centre, 1e5):
    z = (front_energy(t) - centre) / sigma
    leading = peak * np.exp(-0.5 * z * z)
    second = leading * (1 + np.pi**2 / 12 * (kt / sigma)**2 * (z * z - 1))
    numeric = log_slope(recovered_gauss, t)
    assert abs(numeric - second) < 2e-3 * peak
    if t == t_centre:
        assert abs(numeric - second) < 0.2 * abs(numeric - leading)
gauss_slopes = [shift0 * LN10 * log_slope(recovered_gauss, t)
                for t in (1e-3, t_centre, 1e5)]


# Finite stress with equal capture and emission lifetimes
def remaining_stress(t):
    energy, weight = grid(e_low, e_high)
    rate = prefactor * np.exp(-energy / kt)
    filled = -np.expm1(-stress_time * rate)
    return np.sum(weight * filled * np.exp(-t * rate)) / width


stress_ratios = []
for t in (1.0, 1e3, 1e5):
    ratio = -log_slope(remaining_stress, t) / plateau
    assert abs(ratio - stress_time / (t + stress_time)) < 1e-3
    formula = plateau * np.log1p(stress_time / t)
    assert abs(remaining_stress(t) - formula) < 1e-4
    stress_ratios.append(ratio)

# Prefactor reduced by tunnelling to defects at depths 0 to 0.5 nm, with
# the same threshold shift per defect assumed at every depth
barrier_ev, mass_ratio, depth_nm = 4.5, 0.4, 0.5
kappa_nm = np.sqrt(2 * mass_ratio * const.m_e * barrier_ev
                   * const.e) / const.hbar * 1e-9
depth_x, depth_w = np.polynomial.legendre.leggauss(60)
depth_x, depth_w = 0.5 * depth_nm * (depth_x + 1), 0.5 * depth_w


def recovered_tunnel(t):
    return sum(wt * recovered(t * np.exp(-2 * kappa_nm * x))
               for x, wt in zip(depth_x, depth_w))


tunnel_decades = 2 * kappa_nm * depth_nm / LN10
tunnel_ratios = [log_slope(recovered_tunnel, t) / plateau
                 for t in (1e-3, 1.0, 1e5)]
tunnel_loss = shift0 * (recovered(1.0) - recovered_tunnel(1.0))
assert abs(tunnel_ratios[1] - 1.0) < 1e-3
assert tunnel_ratios[0] < 0.95
assert abs(tunnel_loss / (shift0 * plateau * kappa_nm * depth_nm) - 1) < 1e-3

# Coupled defects: every barrier rises by coupling * recovered fraction
coupling = shift0 * 1e-3


def coupled_slope(strength):
    cells = 4000
    energy = e_low + (np.arange(cells) + 0.5) * width / cells
    base_rate = prefactor * np.exp(-energy / kt)
    occupied = np.ones(cells)
    times = np.exp(np.arange(np.log(1e-9), np.log(1e2) + 0.005, 0.01))
    fraction, previous, history = 0.0, 0.0, []
    for t in times:
        slow = np.exp(-strength * fraction / kt)
        occupied *= np.exp(-base_rate * slow * (t - previous))
        fraction, previous = 1.0 - occupied.mean(), t
        history.append(fraction)
    early, late = np.interp(np.log([1e-2, 10.0]), np.log(times), history)
    return (late - early) / np.log(1e3)


coupled = coupled_slope(coupling)
assert abs(coupled_slope(0.0) / plateau - 1.0) < 2e-3
assert abs(coupled / (kt / (width + coupling)) - 1.0) < 5e-3

# Recovery at a lower temperature from the same initial population
cold_t = 300.0
cold_kt = K_EV * cold_t
cold_tau_low = np.exp(e_low / cold_kt) / prefactor


def recovered_cold(t):
    return recovered(t, thermal=cold_kt)


cold_slope = log_slope(recovered_cold, 1e3)
warm_slope = log_slope(recovered, 1e3)
assert abs(cold_slope / warm_slope - cold_t / temperature) < 1e-3

# Number of elementary charges, and scatter between devices that all have
# this number of defects and the same voltage step for each. In real small
# transistors both vary: a Poisson number of defects with exponentially
# distributed steps of the same mean gives about 9 mV for the smaller gate.
oxide_cap = 3.9 * const.epsilon_0 / (oxide_nm * 1e-9)
counts, scatters, charge_steps = [], [], []
for area in (1e-12, 5e-15):
    charge_step = 1e3 * const.e / (oxide_cap * area)
    count = int(round(shift0 / charge_step))
    fraction = recovered(1.0)
    counts.append(count)
    charge_steps.append(charge_step)
    scatters.append(shift0 * np.sqrt(fraction * (1 - fraction) / count))
rng = np.random.default_rng(7)
sample_e = rng.uniform(e_low, e_high, (20000, counts[1]))
sample_t = rng.exponential(size=sample_e.shape) * np.exp(
    sample_e / kt) / prefactor
sample_shift = shift0 * np.mean(sample_t < 1.0, axis=1)
assert abs(sample_shift.mean() - shift0 * recovered(1.0)) < 0.2
assert abs(sample_shift.std() / scatters[1] - 1.0) < 0.03

# Printed numbers
print(f"temperature: {temperature:.0f} K; kT: {kt:.5f} eV")
print(f"prefactor: {prefactor:.1e} 1/s")
print(f"barrier band: {e_low:.1f} to {e_high:.1f} eV; W/kT: {width/kt:.2f}")
print(f"initial shift: {shift0:.0f} mV; SiO2 thickness: {oxide_nm:.0f} nm")
print(f"shortest lifetime: {tau_low:.3e} s")
print(f"longest lifetime: {tau_high:.3e} s")
print(f"band length: {band_decades:.2f} decades")
print(f"one defect, 10-90% width: {step_decades:.3f} decades")
print(f"front standard deviation: {front_sd:.4f} kT = {front_sd*kt:.4f} eV")
print(f"ripple, one lifetime per decade: +-{100*ripple_decade:.2f} %")
print(f"ripple, barrier spacing kT: +-{100*ripple_kt:.4f} %")
print(f"plateau slope: {shift0*plateau*LN10:.3f} mV/decade")
print("time s | front eV | recovered mV | log law mV")
for t in (1e-3, 1e-1, 1e1, 1e3, 1e5):
    print(f"{t:.0e} | {front_energy(t):.4f} | {shift0*recovered(t):.3f}"
          f" | {shift0*log_law(t):.3f}")
print(f"recovered at 1 s: {shift0*recovered(1.0):.3f} mV")
print(f"slope within 5%: {10**flat_start:.2e} to {10**flat_end:.2e} s")
print(f"length of that stretch: {flat_decades:.2f} decades")
print(f"decades lost at the edges: {edge_loss:.3f}")
print(f"2 kT band, peak slope / plateau: {narrow_peak:.3f}")
print(f"10-90% span, uniform in energy: {span_energy:.2f} decades")
print(f"10-90% span, uniform in rate: {span_rate:.2f} decades")
print(f"Gaussian: centre {centre:.2f} eV, sigma {sigma:.4f} eV")
print(f"Gaussian peak reached near: {t_centre:.2f} s")
print("Gaussian slope at 1e-3 s, centre, 1e5 s: "
      + ", ".join(f"{s:.3f}" for s in gauss_slopes) + " mV/decade")
print(f"stress time: {stress_time:.0f} s (equal capture and emission)")
print("its slope / plateau at 1, 1e3, 1e5 s: "
      + ", ".join(f"{r:.4f}" for r in stress_ratios))
print(f"tunnel barrier: {barrier_ev:.1f} eV; mass: {mass_ratio:.1f} m_e")
print(f"depth range: 0 to {depth_nm:.1f} nm; kappa: {kappa_nm:.3f} 1/nm")
print(f"prefactor spread from tunnelling: {tunnel_decades:.2f} decades")
print("its slope / plateau at 1e-3, 1, 1e5 s: "
      + ", ".join(f"{r:.4f}" for r in tunnel_ratios))
print(f"tunnelling lowers recovery at 1 s by: {tunnel_loss:.2f} mV")
print(f"largest coupling energy: {coupling:.3f} eV")
print(f"coupled slope: {shift0*LN10*coupled:.3f} mV/decade")
print(f"slope at {cold_t:.0f} K: {shift0*LN10*cold_slope:.3f} mV/decade")
print(f"shortest lifetime at {cold_t:.0f} K: {cold_tau_low:.3e} s")
print(f"recovered at 1e3 s, {cold_t:.0f} K: "
      f"{shift0*recovered_cold(1e3):.3f} mV")
for name, n, s, d in zip(("1 um2", "0.005 um2"), counts, scatters,
                         charge_steps):
    print(f"gate {name}: {n} charges, {d:.4f} mV each, "
          f"scatter at 1 s {s:.3f} mV")
print(f"sampled scatter, 0.005 um2: {sample_shift.std():.3f} mV")
print("done: every assertion held")
```

Output:

```
temperature: 400 K; kT: 0.03447 eV
prefactor: 1.0e+13 1/s
barrier band: 0.6 to 1.6 eV; W/kT: 29.01
initial shift: 50 mV; SiO2 thickness: 2 nm
shortest lifetime: 3.628e-06 s
longest lifetime: 1.442e+07 s
band length: 12.60 decades
one defect, 10-90% width: 1.340 decades
front standard deviation: 1.2825 kT = 0.0442 eV
ripple, one lifetime per decade: +-11.39 %
ripple, barrier spacing kT: +-0.0650 %
plateau slope: 3.968 mV/decade
time s | front eV | recovered mV | log law mV
1e-03 | 0.8136 | 10.679 | 10.679
1e-01 | 0.9723 | 18.616 | 18.616
1e+01 | 1.1311 | 26.553 | 26.553
1e+03 | 1.2898 | 34.490 | 34.490
1e+05 | 1.4485 | 42.415 | 42.427
recovered at 1 s: 22.584 mV
slope within 5%: 1.09e-05 to 7.40e+05 s
length of that stretch: 10.83 decades
decades lost at the edges: 1.766
2 kT band, peak slope / plateau: 0.632
10-90% span, uniform in energy: 10.09 decades
10-90% span, uniform in rate: 1.67 decades
Gaussian: centre 1.10 eV, sigma 0.2887 eV
Gaussian peak reached near: 4.06 s
Gaussian slope at 1e-3 s, centre, 1e5 s: 3.347, 5.423, 2.663 mV/decade
stress time: 1000 s (equal capture and emission)
its slope / plateau at 1, 1e3, 1e5 s: 0.9990, 0.5000, 0.0099
tunnel barrier: 4.5 eV; mass: 0.4 m_e
depth range: 0 to 0.5 nm; kappa: 6.873 1/nm
prefactor spread from tunnelling: 2.99 decades
its slope / plateau at 1e-3, 1, 1e5 s: 0.8628, 1.0000, 0.9990
tunnelling lowers recovery at 1 s by: 5.92 mV
largest coupling energy: 0.050 eV
coupled slope: 3.779 mV/decade
slope at 300 K: 2.976 mV/decade
shortest lifetime at 300 K: 1.201e-03 s
recovered at 1e3 s, 300 K: 18.367 mV
gate 1 um2: 5388 charges, 0.0093 mV each, scatter at 1 s 0.339 mV
gate 0.005 um2: 27 charges, 1.8559 mV each, scatter at 1 s 4.789 mV
sampled scatter, 0.005 um2: 4.774 mV
done: every assertion held
```
